# Relaxation target of phonons in a transistor hot spot: solution key

**Question.** Electrons heat the optical phonons in a small region of a model semiconductor channel. The phonons are divided into groups $i$ with different relaxation times.

(a) Derive the temperature toward which scattering drives the groups from an energy balance.
(b) Derive it again by following withdrawn and returned energy, without postulating a target.
(c) State what each route assumes.
(d) Compare the result with the temperature that measures the stored energy.
(e) Evaluate both temperatures for a three-group model.

## Conventions

Group $i$ has volumetric heat capacity $C_i>0$, constant over the temperatures considered, relaxation time $\tau_i>0$ and speed $v_i$ in every direction $\hat s$. Its energy density per unit solid angle, $e_i(\mathbf r,\hat s,t)$, is counted from equilibrium at a reference temperature $T_0$. The group temperature $T_i$ is defined by energy content:

$$E_i\equiv\int e_i\,d\Omega=C_i(T_i-T_0).$$

This definition does not require $e_i$ to be isotropic. Two abbreviations are used:

$$g_i=\frac{C_i}{\tau_i},\qquad G=\sum_i g_i .$$

The collision term describes energy exchange among phonons. Heating by electrons is a separate source $Q_i$, the power per volume delivered isotropically to group $i$.

## (a) Route A: energy balance of the transport equation [4 marks]

In the relaxation-time model all groups relax toward equilibrium at one common temperature $T_p$, the pseudo-temperature:

$$\frac{\partial e_i}{\partial t}+v_i\hat s\cdot\nabla e_i=\frac{e_i^{\rm eq}(T_p)-e_i}{\tau_i}+\frac{Q_i}{4\pi},\qquad e_i^{\rm eq}(\theta)=\frac{C_i(\theta-T_0)}{4\pi}.$$

**Step 1.** Integrate the collision term over all directions. The equilibrium part gives $C_i(T_p-T_0)/\tau_i$ and the actual distribution gives $C_i(T_i-T_0)/\tau_i$. The power per volume received by group $i$ through scattering is therefore

$$P_i=g_i(T_p-T_i).$$

**Step 2.** Scattering among phonons moves energy between groups and creates none, so $\sum_iP_i=0$:

$$T_p\sum_i g_i-\sum_i g_iT_i=0 .$$

**Step 3.** Since $G>0$, there is one solution:

$$\boxed{T_p=\frac{\sum_i C_iT_i/\tau_i}{\sum_i C_i/\tau_i}}$$

**Check of the balance.** With this target, the sum of the integrated transport equations is

$$\frac{\partial}{\partial t}\sum_iC_iT_i+\nabla\cdot\mathbf q=\sum_iQ_i,\qquad \mathbf q=\sum_i\int v_i\hat s\,e_i\,d\Omega .$$

If another temperature $\theta$ were inserted as the target, the collision terms would add up to

$$\sum_i g_i(\theta-T_i)=G(\theta-T_p),$$

which is a spurious source for $\theta>T_p$ and a spurious sink for $\theta<T_p$.

## (b) Route B: withdrawal and return of energy [5 marks]

This route starts without a target temperature and without imposing energy conservation. Scattering withdraws energy from group $i$ at the rate $1/\tau_i$ in every direction. The total withdrawn per volume and time is

$$W=\sum_i\frac{E_i}{\tau_i}=\sum_i g_i(T_i-T_0).$$

Scattering erases the memory of origin: group $j$ receives the power $p_jW$, spread evenly over directions, with a coefficient $p_j$ that does not depend on the state of the phonons. Hence

$$\left(\frac{\partial e_j}{\partial t}\right)_{\rm sc}=\frac{p_jW}{4\pi}-\frac{e_j}{\tau_j},\qquad \left(\frac{dE_j}{dt}\right)_{\rm sc}=p_jW-\frac{E_j}{\tau_j}.$$

**Step 1: find the coefficients.** Equilibrium must be stationary under scattering. Put all groups at a common temperature $\theta\ne T_0$. Then $W=G(\theta-T_0)$ and $E_j/\tau_j=g_j(\theta-T_0)$, so stationarity requires

$$p_jG(\theta-T_0)=g_j(\theta-T_0)\quad\Rightarrow\quad p_j=\frac{g_j}{G}.$$

Summation gives $\sum_jp_j=1$. All withdrawn energy is returned, so energy conservation is here a consequence of stationary equilibrium.

**Step 2: apply them to an arbitrary state.** The coefficients do not depend on the state, so they also hold when the $T_i$ differ:

$$\left(\frac{dE_j}{dt}\right)_{\rm sc}=g_j\frac{W}{G}-g_j(T_j-T_0)=g_j\left[T_0+\frac WG-T_j\right].$$

**Step 3: identify the target.** The bracket contains one temperature common to all groups:

$$T_0+\frac WG=T_0+\frac{\sum_i g_i(T_i-T_0)}{G}=\frac{\sum_i g_iT_i}{\sum_i g_i}=T_p .$$

The reference temperature cancels, and the boxed result is recovered. The returned energy per solid angle is $p_jW/(4\pi)=e_j^{\rm eq}(T_p)/\tau_j$, so the full directional collision term of Route A follows as well. In this picture $T_p$ is the temperature of the equilibrium state whose total withdrawal rate equals the actual rate $W$.

## (c) What each route assumes [3 marks]

| | Route A | Route B |
|---|---|---|
| Form of scattering | relaxation toward equilibrium at one common temperature | withdrawal at rate $1/\tau_i$; isotropic return without memory of origin |
| Condition that fixes the result | scattering conserves total phonon energy | a common temperature is stationary |
| What then follows | a common temperature is stationary | total phonon energy is conserved |
| Relaxation times | values at the instant considered | values independent of the state, as are the $p_j$ |

The third row for Route A follows by setting every $T_i=\theta$ in the boxed formula, which gives $T_p=\theta$ and $P_i=0$.

Both routes use constant $C_i$. Neither uses a steady state, diffusive transport, an isotropic $e_i$ or the absence of electron heating. The source $Q_i$ influences $T_p$ through the group temperatures.

## (d) Comparison with the energy temperature [4 marks]

Let $C=\sum_iC_i$. The temperature that measures the stored energy is

$$T=\frac{\sum_iC_iT_i}{C}.$$

Placing both averages over a common denominator and collecting pairs of groups gives

$$T_p-T=\frac{1}{2CG}\sum_{i,j}C_iC_j\left(\frac1{\tau_i}-\frac1{\tau_j}\right)(T_i-T_j).$$

The two temperatures coincide if and only if this double sum vanishes. Equal relaxation times (a gray medium in this respect) are sufficient, and so are equal group temperatures. With two groups, one of these conditions is also necessary. With three groups the terms can cancel: for equal $C_i$, rates $1/\tau_i$ in the ratio $1:2:3$ and temperatures $\theta+\delta,\ \theta-2\delta,\ \theta+\delta$, both averages equal $\theta$.

If in every pair the hotter group has the shorter relaxation time, no term is negative. One pair that differs in both quantities then makes $T_p>T$.

**Role of $T$.** Consider a uniform region without sources or heat exchange with its surroundings. Then $dT_i/dt=(T_p-T_i)/\tau_i$, and $T$ is constant because the energy is conserved. Define $\Phi=\tfrac12\sum_iC_i(T_i-T)^2$. Its derivative is

$$\frac{d\Phi}{dt}=\sum_i g_i(T_p-T_i)(T_i-T)=-\sum_i g_i(T_i-T_p)^2,$$

where $\sum_i g_i(T_p-T_i)=0$ allows $T$ to be replaced by $T_p$ in the second factor. Let $\tau_{\max}$ be a fixed upper bound of the relaxation times. Then $g_i\ge C_i/\tau_{\max}$. Since $\sum_iC_i(T_i-x)^2$ is smallest at $x=T$,

$$\frac{d\Phi}{dt}\le-\frac{2\Phi}{\tau_{\max}}\quad\Rightarrow\quad\Phi(t)\le\Phi(0)\,e^{-2t/\tau_{\max}} .$$

All groups therefore approach $T$, while $T_p$ sets the instantaneous direction of exchange.

## (e) Three-group hot spot [4 marks]

The heat capacities and relaxation times in the table are assumed parameters of the model semiconductor. The group temperatures are given for one instant. The last column follows from $P_i=g_i(T_p-T_i)$.

| Group | $C_i$ in J/(cm³ K) | $\tau_i$ in ps | $T_i$ in K | $P_i$ in W/cm³ |
|---|---:|---:|---:|---:|
| optical | 0.4 | 4 | 400 | −2.00 × 10¹² |
| acoustic, short-lived | 0.7 | 10 | 360 | 1.40 × 10¹² |
| acoustic, long-lived | 0.5 | 50 | 320 | 6.00 × 10¹¹ |

The two averages are

- pseudo-temperature: $T_p=$ 380.0 K;
- energy temperature: $T=$ 357.5 K.

Their difference is 22.5 K. The optical group holds a fraction 0.250 of the heat capacity but has a weight $g_i/G$ of 0.556 in $T_p$. Its high temperature therefore raises $T_p$ more than $T$.

**Electron heating.** Assume that the optical group has zero group velocity and that its temperature is steady at this instant. Its balance is $0=Q_{\rm opt}+P_{\rm opt}$, so the electrons supply

$$Q_{\rm opt}=g_{\rm opt}(T_{\rm opt}-T_p),$$

which equals 2.00 × 10¹² W/cm³. Scattering passes this power to the two acoustic groups, whose gains in the table add up to the optical loss.

**Wrong target.** With $T$ in place of $T_p$ the collision terms would add up to $G(T-T_p)=$ −4.05 × 10¹² W/cm³. The negative sign marks a spurious sink, and its magnitude exceeds the electron heating power.

**After isolation.** Let the heating stop and let the region be uniform and isolated from this instant, with the same $\tau_i$. Integration of $dT_i/dt=(T_p-T_i)/\tau_i$ over 20 ps gives $T_p=$ 365.3 K. The pseudo-temperature has moved toward $T$, which remains at 357.5 K.